# Equilibrium Misfit Dislocations in a Linearly Graded Epitaxial Film: a program that tests the result

```python
"""
Equilibrium misfit dislocations in a linearly graded epitaxial film.

Result under test: with misfit g*z and constant line energy lam, the energy
    W = integral over the film of (B*strain^2 + 2*lam*rho) dz
    strain(z) = g*z - b_e * integral of rho from 0 to z,   rho >= 0
is least for b_e*rho = g (zero strain) below a dislocation-free top layer
of thickness w = sqrt(2*lam/(B*b_e*g)).

z: height above substrate; h: film thickness; g: misfit gradient;
B: biaxial modulus; b: Burgers vector length; b_e: its in-plane edge part;
rho: lines per cross-section area in each of two orthogonal arrays.
Isolated line at depth d: lam(d) = A*ln(alpha*d/b).
Strains are magnitudes (the film is compressed). SI units inside.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_triangular
from scipy.optimize import brentq, nnls


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- field of one edge dislocation below a free surface ----------
# Surface y = 0, solid y < 0, line at (0, -d); stress in units of
# D = shear*b/(2*pi*(1-nu)). The image part is regular in the solid.
x, y = sp.symbols("x y", real=True)
d = sp.symbols("d", positive=True)
r1sq = x**2 + (y + d)**2
r2sq = x**2 + (y - d)**2
airy_line = -(y + d) * sp.log(r1sq) / 2
airy_image = (y + d) * sp.log(r2sq) / 2 - 2 * d * y * (y - d) / r2sq
airy = airy_line + airy_image
s_xx = sp.diff(airy, y, 2)
s_yy = sp.diff(airy, x, 2)
s_xy = -sp.diff(airy, x, y)
assert sp.simplify(s_yy.subs(y, 0)) == 0
assert sp.simplify(s_xy.subs(y, 0)) == 0
biharm = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, y, 2)
          + sp.diff(airy, y, 4))
for px, py in ((2, -3), (1, -5), (3, -1)):
    point = {x: sp.Rational(px, 7), y: sp.Rational(py, 4), d: 1}
    assert sp.simplify(biharm.subs(point)) == 0

nu_test = 0.28
fxx = sp.lambdify((x, y), s_xx.subs(d, 1), "numpy")
fyy = sp.lambdify((x, y), s_yy.subs(d, 1), "numpy")


def lateral_strain(height):
    """Integral over x of strain_xx, in units of b (plane strain)."""
    scale = 1 / (2 * np.pi * (1 - nu_test)) / 2

    def strain_xx(s):
        return scale * ((1 - nu_test) * fxx(s, height)
                        - nu_test * fyy(s, height))
    return 2 * (quad(strain_xx, 0, 5, limit=200)[0]
                + quad(strain_xx, 5, np.inf, limit=200)[0])


relief_above = lateral_strain(-0.5)
relief_below = lateral_strain(-1.7)
assert abs(relief_above + 1) < 1e-6
assert abs(relief_below) < 1e-6

# Image stress at the line must match the slope of (D*b/2)*ln(d).
image_stress = sp.diff(airy_image, y, 2).subs({x: 0, y: -d})
image_factor = float(sp.simplify(image_stress * d))
assert abs(image_factor + 0.5) < 1e-12

# Ordered row of spacing 1: self energy plus pair sum minus smeared mean,
# in units of A = D*b/2 for edge lines. Pair energy is the work of opening
# a cut.
pair = sp.lambdify((x, d), sp.diff(airy, y).subs(y, -d), "numpy")


def row_line_energy(depth, n_max=4000):
    n = np.arange(1, n_max + 1, dtype=float)
    pair_sum = 2 * np.sum(pair(n, depth))
    edges = [0, 1, 20, 200, n_max + 0.5]
    mean = 2 * sum(quad(pair, lo, hi, args=(depth,), limit=200)[0]
                   for lo, hi in zip(edges[:-1], edges[1:]))
    return np.log(depth) + pair_sum - mean


row_shallow = row_line_energy(2.0)
row_deep = row_line_energy(6.0)
row_constant = -np.log(4 * np.pi) - 0.5
assert abs(row_shallow - row_constant) < 1e-3
assert abs(row_deep - row_constant) < 1e-3


# ---------- direct minimisation with non-negative density ----------
# Heights in units of h, strain in units of g*h, cost = lam/(B*b_e*g*h^2).
def minimise(cost, stiffness, allowed=None):
    n = len(stiffness)
    dz = 1 / n
    mid = (np.arange(n) + 0.5) * dz
    root = np.sqrt(stiffness * dz)
    relax = np.tril(np.ones((n, n))) * root[:, None]
    target = root * mid - solve_triangular(relax.T, cost, lower=False)
    if allowed is None:
        allowed = np.ones(n, dtype=bool)
    content = np.zeros(n)
    content[allowed] = nnls(relax[:, allowed], target, maxiter=20 * n)[0]
    strain = mid - np.cumsum(content)
    energy = np.sum(stiffness * strain**2) * dz + 2 * cost @ content
    return content, strain, energy


# ---------- example: graded SiGe on Si, rough typical parameters ----------
nm = 1e-9
root_tol = 1e-20        # metres; lengths here are 1e-10 to 1e-6 m
shear, nu = 50e9, 0.28
b = 0.38 * nm
b_e = b / 2
alpha = 4.0
full_misfit = 0.042
ge_per_um = 0.10
h = 3000 * nm
g = full_misfit * ge_per_um / 1e-6
x_top = ge_per_um * h / 1e-6
B = 2 * shear * (1 + nu) / (1 - nu)
A = shear * b**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))


def layer_width(gradient, shift=0.0):
    """Root of w^2 = 2A(ln(alpha*w/b) - shift)/(B*b_e*gradient)."""
    return brentq(lambda w_: w_**2 * B * b_e * gradient / (2 * A)
                  - np.log(alpha * w_ / b) + shift, 20 * nm, 5000 * nm,
                  xtol=root_tol)


w = layer_width(g)
lam = A * np.log(alpha * w / b)
rho = g / b_e
spacing = rho**-0.5
W_eq = B * g**2 * w**3 / 3 + 2 * lam * rho * (h - w)
W_coh = B * g**2 * h**3 / 3

cells = 300
numeric = {}
for thickness in (0.9 * w, 1500 * nm, h):
    cost0 = lam / (B * b_e * g * thickness**2)
    u, eps, en = minimise(np.full(cells, cost0), np.ones(cells))
    if thickness < w:
        assert u.sum() < 1e-9
        continue
    w_num = (1 - u.sum()) * thickness
    assert abs(w_num - w) < 0.01 * w
    core = slice(3, int((1 - w / thickness) * cells) - 3)
    ratio = u[core] * cells
    assert np.max(np.abs(ratio - 1)) < 1e-5
    assert np.max(np.abs(eps[core])) < 1e-7
    assert abs(eps[-1] + 0.5 / cells - w / thickness) < 1e-3
    numeric[thickness] = (w_num, ratio.min(), ratio.max(),
                          en * B * g**2 * thickness**3)
assert abs(numeric[h][3] / W_eq - 1) < 1e-3

# Modulus falling with Ge content (rough 140 GPa for pure Ge), line energy
# held fixed. If the line energy softens in proportion, the rise in w vanishes.
drop = (1 - 140e9 / B) * x_top
cost0 = lam / (B * b_e * g * h**2)
zc_mod = brentq(lambda c: quad(lambda z: (1 - drop * z) * (z - c), c, 1)[0]
                - cost0, 0.5, 0.999)
w_mod = (1 - zc_mod) * h
mids = (np.arange(cells) + 0.5) / cells
u, eps, en = minimise(np.full(cells, cost0), 1 - drop * mids)
assert abs((1 - u.sum()) * h - w_mod) < 0.01 * w_mod
assert np.max(np.abs(eps[3:int(zc_mod * cells) - 3])) < 1e-7

# Depth-dependent line energy: a stronger scaled case resolves all layers.
a_s, k_s, n_s = 0.01, 200.0, 400
depth = 1 - np.arange(n_s) / n_s
u, eps, en = minimise(a_s * np.log(k_s * depth), np.ones(n_s), depth > 0.03)
w_s = brentq(lambda q: q**2 - 2 * a_s * (np.log(k_s * q) - 1), 0.1, 0.9)
z0_s = (1 - np.sqrt(1 - 4 * a_s)) / 2
active = np.flatnonzero(u > 1e-9)
assert abs(active[0] / n_s - z0_s) < 2 / n_s
assert abs(depth[active[-1]] - w_s) < 3 / n_s
inner = slice(active[0] + 3, active[-1] - 3)
assert np.max(np.abs(u[inner] * n_s - 1 + a_s / depth[inner]**2)) < 2e-3

# The same corrections for the example.
w_log = layer_width(g, 1.0)
length_a = A / (B * b_e)
z0 = (h - np.sqrt(h**2 - 4 * length_a / g)) / 2
eps_edge = length_a / w_log
surface_log = eps_edge + g * w_log


def added_line_cost(depth_):
    return (A * np.log(alpha * depth_ / b)
            - B * b_e * (surface_log * depth_ - g * depth_**2 / 2))


d_barrier = brentq(added_line_cost, 0.1 * b, 5 * b, xtol=root_tol)
probe = np.linspace(1.01 * d_barrier, 0.999 * w_log, 4000)
assert np.min(added_line_cost(probe)) > 0

# ---------- sizes of neglected effects ----------
# For ordered rows w_ord estimates the mean surface strain over g, not the
# dislocation-free depth, which is larger. lam_ord applies the edge-row
# constant to the whole line energy, but only the in-plane edge part takes it.
# The sawtooth term B*b_e**2/24 does not belong in this mean either, but it is
# the smaller error and of opposite sign, so w_ord is too low.
lam_ord = (A * (np.log(alpha * spacing / b) + row_deep)
           + B * b_e**2 / 24)
w_ord = np.sqrt(2 * lam_ord / (B * b_e * g))
force = lam / b_e
wafer = 0.7e-3
bend = 4 * force / (B * wafer)
T_grow, T_low, T_room = 1100.0, 850.0, 300.0
thermal = 3.3e-6 * x_top * (T_grow - T_room)
growth_rate, threads = 1 * nm, 1e10
speed = 2 * g * growth_rate / (threads * b_e)


def friction_strain(temp):
    kT = constants.k * temp / constants.e
    mobility = 1e4 * np.exp(-2.2 / kT)      # m/s per MPa, rough
    return speed / mobility * 1e6 / 0.41 / B


print("Single dislocation below a free surface")
show("lateral relief above line", relief_above, "b", ".6f")
show("lateral relief below line", abs(relief_below), "b", ".6f")
show("image stress times depth", image_factor, "D", ".4f")
show("edge-row constant (A for edge lines), depth 2 spacings", row_shallow, "A", ".4f")
show("edge-row constant (A for edge lines), depth 6 spacings", row_deep, "A", ".4f")
print("Inputs (rough, graded SiGe on Si)")
show("shear modulus", shear / 1e9, "GPa")
show("Poisson ratio", nu)
show("Burgers vector", b / nm, "nm")
show("in-plane edge part", b_e / nm, "nm")
show("core parameter alpha", alpha)
show("misfit of pure Ge", 100 * full_misfit, "%")
show("Ge grading", 100 * ge_per_um, "% per um")
show("film thickness", h / nm, "nm")
print("Results, constant line energy")
show("biaxial modulus", B / 1e9, "GPa")
show("misfit gradient", g * 1e-6 * 100, "% per um")
show("line-energy prefactor A", A * 1e9, "nJ/m")
show("line energy", lam * 1e9, "nJ/m")
show("dislocation-free layer w", w / nm, "nm", ".1f")
show("w from direct minimisation", numeric[h][0] / nm, "nm", ".1f")
show("same, film of 1500 nm", numeric[1500 * nm][0] / nm, "nm", ".1f")
show("lowest b_e*rho/g in core", numeric[h][1], "", ".6f")
show("highest b_e*rho/g in core", numeric[h][2], "", ".6f")
show("surface strain", 100 * g * w, "%")
show("misfit-line density per array", rho * 1e-4, "cm^-2")
show("mean line spacing", spacing / nm, "nm", ".1f")
show("film force per width", force, "N/m")
show("energy, equilibrium", W_eq, "J/m^2")
show("energy, direct minimisation", numeric[h][3], "J/m^2")
show("energy, coherent film", W_coh, "J/m^2")
for rate in (0.05, 0.20):
    show(f"w at {100 * rate:.0f} % Ge per um",
         layer_width(full_misfit * rate / 1e-6) / nm, "nm", ".1f")
print("Depth-dependent line energy")
show("w", w_log / nm, "nm", ".1f")
show("strain at base of top layer", 100 * eps_edge, "%")
show("strain at mid-film", 100 * length_a / (h / 2), "%")
show("density deficit at base of top layer",
     100 * length_a / (g * w_log**2), "%")
show("dislocation-free layer at substrate", z0 / nm, "nm")
show("depth where added-line cost vanishes", d_barrier / nm, "nm")
print("Neglected effects")
show("mean surface strain/g, edge-row constant for whole line (too low)", w_ord / nm, "nm", ".1f")
show("w with softer modulus, line energy unchanged", w_mod / nm, "nm", ".1f")
show("wafer-bending strain", 100 * bend, "%")
show("thermal strain, 1100 K to 300 K", 100 * thermal, "%")
show("glide speed needed at 1 nm/s growth", speed * 1e6, "um/s")
show("friction strain at 1100 K", 100 * friction_strain(T_grow), "%")
show("friction strain at 850 K (formal)",
     100 * friction_strain(T_low), "%")
print("no test failed")
```

It prints:

```
Single dislocation below a free surface
lateral relief above line: -1.000000 b
lateral relief below line: 0.000000 b
image stress times depth: -0.5000 D
edge-row constant (A for edge lines), depth 2 spacings: -3.0310 A
edge-row constant (A for edge lines), depth 6 spacings: -3.0310 A
Inputs (rough, graded SiGe on Si)
shear modulus: 50 GPa
Poisson ratio: 0.28
Burgers vector: 0.38 nm
in-plane edge part: 0.19 nm
core parameter alpha: 4
misfit of pure Ge: 4.2 %
Ge grading: 10 % per um
film thickness: 3000 nm
Results, constant line energy
biaxial modulus: 177.8 GPa
misfit gradient: 0.42 % per um
line-energy prefactor A: 0.7421 nJ/m
line energy: 5.954 nJ/m
dislocation-free layer w: 289.7 nm
w from direct minimisation: 289.7 nm
same, film of 1500 nm: 289.7 nm
lowest b_e*rho/g in core: 1.000000
highest b_e*rho/g in core: 1.000000
surface strain: 0.1217 %
misfit-line density per array: 2.211e+09 cm^-2
mean line spacing: 212.7 nm
film force per width: 31.34 N/m
energy, equilibrium: 0.7388 J/m^2
energy, direct minimisation: 0.7388 J/m^2
energy, coherent film: 28.22 J/m^2
w at 5 % Ge per um: 419.0 nm
w at 20 % Ge per um: 200.1 nm
Depth-dependent line energy
w: 269.7 nm
strain at base of top layer: 0.008147 %
strain at mid-film: 0.001465 %
density deficit at base of top layer: 7.193 %
dislocation-free layer at substrate: 1.745 nm
depth where added-line cost vanishes: 0.0955 nm
Neglected effects
mean surface strain/g, edge-row constant for whole line (too low): 229.7 nm
w with softer modulus, line energy unchanged: 299.1 nm
wafer-bending strain: 0.0001007 %
thermal strain, 1100 K to 300 K: 0.0792 %
glide speed needed at 1 nm/s growth: 4.421 um/s
friction strain at 1100 K: 0.007285 %
friction strain at 850 K (formal): 6.714 %
no test failed
```
